**Hydration of acceptor-doped BaZrO3: closed form against explicit counting**

The program examines the proton content X per formula unit as a function of κ = K(T)p/(1 bar) and the net acceptor content S, where K is the hydration constant and p the water pressure. It asserts that the closed form agrees with a size-extrapolated sum over proton numbers on finite lattices at five temperatures, and with numerical roots of the mass-action law for three doping levels. Further assertions cover the two limits, the temperature slope, the pressure exponent and the temperatures of given hydration degree. The trapping model is compared with a finite-lattice generating function at 800 and 1000 K. For ΔH = −80 kJ/mol, ΔS = −90 J/(mol K), S = 0.2 and p = 0.02 bar, the output shows half hydration at 796.5 K and X = 0.0594 at 900 K. Among the equilibrium effects sized with assumed parameters, a 10 kJ/mol weaker hydration enthalpy changes X most, by −0.056 at 700 K. All material parameters are rough assumed values, so the output illustrates the model and does not predict a particular sample.

## Verification by program

```python
"""Hydration of acceptor-doped BaZrO3: H2O(g) + V_O + O_O <-> 2 OH_O.

Result under test, per formula unit (f.u.) with three oxygen sites:
  X = k S (6-S) / (3 k + sqrt(k^2 (3-S)^2 + 4 k S (6-S)))
X: protonic defects, S: net acceptor content, k = K(T) p / (1 bar),
K = exp(dS/R - dH/(R T)), dH and dS: standard hydration enthalpy, entropy.
V = (S-X)/2 are vacancies and O = (6-S-X)/2 intact oxide ions.
All material parameters are rough assumed values.
"""
import numpy as np
from scipy.constants import R, zero_Celsius
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

dH, dS = -80e3, -90.0          # J/mol, J/(mol K)
S0, p0 = 0.2, 0.02             # per f.u., bar
a_cm = 0.42e-7                 # cubic lattice parameter in cm


def kappa(T, p=p0, enthalpy=dH):
    return p * np.exp(dS / R - enthalpy / (R * T))


def content(k, S=S0):
    root = np.sqrt(k**2 * (3 - S)**2 + 4 * k * S * (6 - S))
    return k * S * (6 - S) / (3 * k + root)


def mass_action_root(k, S=S0):
    """Numerical root of X^2 = k V O with neutrality and site balance."""
    def residual(X):
        V = (S - X) / 2
        return X**2 - k * V * (3 - X - V)
    return brentq(residual, 0, S, xtol=1e-15, rtol=1e-13)


def lattice_mean(k, cells, S=S0):
    """Mean proton content from the explicit sum over proton numbers."""
    acceptors = round(S * cells)
    h = np.arange(acceptors % 2, acceptors + 1, 2)
    v = (acceptors - h) // 2
    o = 3 * cells - h - v
    logw = (0.5 * h * np.log(k) - gammaln(h + 1)
            - gammaln(v + 1) - gammaln(o + 1))
    w = np.exp(logw - logw.max())
    return np.sum(h * w) / np.sum(w) / cells


def lattice_limit(k):
    return 2 * lattice_mean(k, 8000) - lattice_mean(k, 4000)


def T_degree(theta, p=p0, S=S0, enthalpy=dH):
    k = 4 * theta**2 * S / ((1 - theta) * (6 - S * (1 + theta)))
    return enthalpy / (dS + R * np.log(p) - R * np.log(k))


# Closed form against explicit counting and against the numerical root
for T in (600., 800., 900., 1000., 1200.):
    assert abs(lattice_limit(kappa(T)) - content(kappa(T))) < 1e-5
for S in (0.05, 0.2, 0.6):
    for k in (1e-6, 0.01, 1.0, 4.0, 50.0, 1e4):
        assert abs(content(k, S) - mass_action_root(k, S)) < 1e-10

# Limits, slope and pressure exponent
small = 1e-10
assert abs(mass_action_root(small)
           / (0.5 * np.sqrt(small * S0 * (6 - S0))) - 1) < 1e-4
assert abs(mass_action_root(1e8) - S0) < 1e-7


def slope(T):
    X = content(kappa(T))
    return dH / (R * T**2) / (2 / X + 1 / (S0 - X) + 1 / (6 - S0 - X))


def exponent(T):
    X = content(kappa(T))
    return 1 / (2 + X / (S0 - X) + X / (6 - S0 - X))


for T in (600., 800., 1200.):
    num = (mass_action_root(kappa(T + .1))
           - mass_action_root(kappa(T - .1))) / .2
    assert num < 0 and abs(num / slope(T) - 1) < 1e-5
    e = 1e-3
    num = np.log(mass_action_root(kappa(T) * np.exp(e))
                 / mass_action_root(kappa(T) * np.exp(-e))) / (2 * e)
    assert abs(num - exponent(T)) < 1e-5

# Temperatures of given hydration degree, also for other p and S
for theta in (0.1, 0.5, 0.9):
    for p, S in ((p0, S0), (0.2, S0), (p0, 0.1)):
        T = T_degree(theta, p, S)
        assert abs(mass_action_root(kappa(T, p), S) - theta * S) < 1e-10

# Trapping: oxygen sites next to a dopant bind protons and vacancies
bind_H, bind_V = -20e3, -30e3              # J/mol
near = 1 - (1 - S0)**2                     # random dopants, two Zr neighbours


def trapped(T, eH=bind_H, eV=bind_V):
    root_k = np.sqrt(kappa(T))
    classes = ((3 * near, np.exp(-eH / (R * T)), np.exp(-eV / (R * T))),
               (3 * (1 - near), 1.0, 1.0))

    def sums(log_t):
        t = np.exp(log_t)
        protons = charge = 0.0
        for sites, a, b in classes:
            z = 1 + a * root_k * t + b * t**2
            protons += sites * a * root_k * t / z
            charge += sites * (a * root_k * t + 2 * b * t**2) / z
        return protons, charge
    log_t = brentq(lambda u: sums(u)[1] - S0, -40, 40, xtol=1e-13)
    return sums(log_t)[0]


def trapped_lattice(T, cells):
    """Finite lattice: coefficient of t^acceptors in the site product."""
    acceptors = round(S0 * cells)
    n_near = round(3 * cells * near)

    def power(poly, n):
        out = np.array([1.0])
        while n:
            if n & 1:
                out = np.convolve(out, poly)[:acceptors + 1]
            n >>= 1
            if n:
                poly = np.convolve(poly, poly)[:acceptors + 1]
        return out

    def log_Z(log_k):
        s = np.exp(log_k / 2)
        A = power(np.array([1, s * np.exp(-bind_H / (R * T)),
                            np.exp(-bind_V / (R * T))]), n_near)
        B = power(np.array([1, s, 1.0]), 3 * cells - n_near)
        return np.log(np.convolve(A, B)[acceptors])
    lk, e = np.log(kappa(T)), 1e-3
    return 2 * (log_Z(lk + e) - log_Z(lk - e)) / (2 * e) / cells


for T in (800., 1000.):
    assert abs(trapped(T, 0, 0) - content(kappa(T))) < 1e-9
    extrapolated = 2 * trapped_lattice(T, 400) - trapped_lattice(T, 200)
    assert abs(extrapolated - trapped(T)) < 5e-5
T50_trap = brentq(lambda T: trapped(T) - S0 / 2, 500, 1400)

# Dilute shortcut O = 3
def dilute(k):
    return (-1.5 * k + np.sqrt(2.25 * k**2 + 6 * k * S0)) / 2


for k in (0.01, 1.0):
    ref = brentq(lambda X: X**2 - 3 * k * (S0 - X) / 2, 0, S0, xtol=1e-15)
    assert abs(ref - dilute(k)) < 1e-10

# Heat-capacity change, with dH and dS taken at T_ref
dCp, T_ref = 20.0, 800.0


def cp_log_shift(T):
    return dCp / R * (np.log(T / T_ref) + T_ref / T - 1)


for T in (500., 1200.):
    integral = quad(lambda u: dCp * (u - T_ref) / (R * u**2), T_ref, T)[0]
    assert abs(integral - cp_log_shift(T)) < 1e-9

# Holes: 1/2 O2 + V_O <-> O_O + 2 holes
ox_H, ox_S, pO2 = 50e3, -60.0, 0.2         # J/mol, J/(mol K), bar


def with_holes(T):
    k = kappa(T)
    q = np.exp(ox_S / R - ox_H / (R * T)) * np.sqrt(pO2)

    def state(V):
        b = k * V
        X = (-b + np.sqrt(b * b + 4 * b * (3 - V))) / 2
        return X, np.sqrt(q * V / (3 - X - V))
    V = brentq(lambda v: sum(state(v)) + 2 * v - S0, 1e-14, S0 / 2,
               xtol=1e-15)
    return state(V)


X = content(kappa(1200.))
estimate = np.sqrt(np.exp(ox_S / R - ox_H / (R * 1200)) * np.sqrt(pO2)
                   * (S0 - X) / (6 - S0 - X))
assert abs(with_holes(1200.)[1] / estimate - 1) < 0.02

# Uptake of a slab (half thickness L) after the time L^2/D
n = 200
lap = np.diag(-2. * np.ones(n)) + np.diag(np.ones(n-1), 1) \
    + np.diag(np.ones(n-1), -1)
lap[0, 0], lap[-1, -1] = -1, -3            # mid-plane, surface
val, vec = np.linalg.eigh(lap * n**2)
uptake = 1 - np.sum(np.exp(val) * vec.sum(axis=0)**2) / n
odd = 2 * np.arange(50) + 1
series = 1 - np.sum(8 / (np.pi * odd)**2 * np.exp(-(np.pi * odd)**2 / 4))
assert abs(uptake - series) < 1e-4
D0, E_D, L = 0.01, 70e3, 0.05              # cm2/s, J/mol, cm


def hours(T):
    return L**2 / (D0 * np.exp(-E_D / (R * T))) / 3600


# Changes of X over the table's temperatures
grid = np.arange(500., 1201., 50.)
base = content(kappa(grid))
exchange = 0.05                            # dopant fraction on Ba sites
S_exchange = S0 * (1 - 2 * exchange)
weaker = dH + 10e3
changes = {
    "trapping": np.array([trapped(T) for T in grid]) - base,
    "weaker enthalpy": content(kappa(grid, enthalpy=weaker)) - base,
    "dopant on Ba site": content(kappa(grid), S_exchange) - base,
    "heat capacity": content(kappa(grid) * np.exp(cp_log_shift(grid))) - base,
    "holes": np.array([with_holes(T)[0] for T in grid]) - base,
    "dilute shortcut": dilute(kappa(grid)) - base,
}
T50 = T_degree(0.5)
T50_weak = brentq(lambda T: mass_action_root(kappa(T, enthalpy=weaker))
                  - S0 / 2, 400, 1400)
assert abs(T50_weak / T50 - weaker / dH) < 1e-9

print(f"hydration enthalpy {dH/1e3:.0f} kJ/mol")
print(f"hydration entropy {dS:.0f} J/(mol K)")
print(f"water pressure {p0} bar; acceptors S {S0} per f.u.")
T = 900.0
k, X = kappa(T), content(kappa(T))
print(f"at {T:.0f} K: K {k/p0:.4f}, K p/(1 bar) {k:.6f}")
print(f"  X {X:.5f}, V {(S0-X)/2:.5f}, O {(6-S0-X)/2:.5f} per f.u.")
print(f"  X from explicit lattice count {lattice_limit(k):.5f} per f.u.")
print("T (K)  X (per f.u.)  X/S   plot of X/S from 0 to 1")
for T, X in zip(grid, base):
    print(f"{T:5.0f}  {X:.4f}  {X/S0:.3f} |"
          + " " * round(30 * X / S0) + "*")
for theta in (0.9, 0.5, 0.1):
    print(f"T at {100*theta:.0f} % hydration {T_degree(theta):.1f} K")
print(f"half-hydration temperature {T50-zero_Celsius:.1f} deg C")
print(f"dX/dT at half hydration {slope(T50):.3e} per f.u. per K")
print(f"pressure exponent of X: {exponent(600.):.3f} at 600 K, "
      f"{exponent(1200.):.3f} at 1200 K")
print(f"lattice parameter {a_cm*1e7:.2f} nm")
print(f"proton density at half hydration {S0/2/a_cm**3:.2e} cm^-3")
print(f"half-hydration T at p = 0.2 bar {T_degree(.5, p=.2):.1f} K")
print(f"half-hydration T at S = 0.1 {T_degree(.5, S=.1):.1f} K")
print("Neglected effects (rough assumed parameters)")
print(f"binding: proton {bind_H/1e3:.0f}, vacancy {bind_V/1e3:.0f} kJ/mol")
print(f"oxygen sites next to a dopant: fraction {near:.2f}")
print(f"half-hydration T with trapping {T50_trap:.1f} K")
print(f"half-hydration T for dH = {weaker/1e3:.0f} kJ/mol: {T50_weak:.1f} K")
print(f"dopant fraction on Ba sites {exchange}; net S {S_exchange:.2f}")
print(f"heat-capacity change {dCp:.0f} J/(mol K), from {T_ref:.0f} K")
print(f"oxidation: {ox_H/1e3:.0f} kJ/mol, {ox_S:.0f} J/(mol K), "
      f"O2 {pO2} bar")
print(f"holes at 1200 K {with_holes(1200.)[1]:.2e} per f.u.")
print("largest change of X in the table range (per f.u.):")
for name, d in changes.items():
    i = np.argmax(abs(d))
    print(f"  {name}: {d[i]:+.2e} at {grid[i]:.0f} K")
largest = max(changes, key=lambda name: np.max(abs(changes[name])))
print(f"largest of these: {largest}")
print(f"diffusion: D0 {D0} cm2/s, barrier {E_D/1e3:.0f} kJ/mol, "
      f"pellet {20*L:.0f} mm")
print(f"uptake after L^2/D {100*uptake:.1f} %")
print(f"L^2/D: {hours(500.):.0f} h at 500 K, {hours(600.):.1f} h at 600 K, "
      f"{hours(900.):.2f} h at 900 K")
print("all tests passed")
```

Printed output:

```
hydration enthalpy -80 kJ/mol
hydration entropy -90 J/(mol K)
water pressure 0.02 bar; acceptors S 0.2 per f.u.
at 900 K: K 0.8749, K p/(1 bar) 0.017498
  X 0.05942, V 0.07029, O 2.87029 per f.u.
  X from explicit lattice count 0.05942 per f.u.
T (K)  X (per f.u.)  X/S   plot of X/S from 0 to 1
  500  0.1997  0.998 |                              *
  550  0.1982  0.991 |                              *
  600  0.1928  0.964 |                             *
  650  0.1787  0.894 |                           *
  700  0.1545  0.772 |                       *
  750  0.1254  0.627 |                   *
  800  0.0983  0.491 |               *
  850  0.0762  0.381 |           *
  900  0.0594  0.297 |         *
  950  0.0469  0.234 |       *
 1000  0.0375  0.188 |      *
 1050  0.0305  0.152 |     *
 1100  0.0251  0.126 |    *
 1150  0.0210  0.105 |   *
 1200  0.0178  0.089 |   *
T at 90 % hydration 646.7 K
T at 50 % hydration 796.5 K
T at 10 % hydration 1165.0 K
half-hydration temperature 523.4 deg C
dX/dT at half hydration -5.026e-04 per f.u. per K
pressure exponent of X: 0.035 at 600 K, 0.476 at 1200 K
lattice parameter 0.42 nm
proton density at half hydration 1.35e+21 cm^-3
half-hydration T at p = 0.2 bar 984.1 K
half-hydration T at S = 0.1 846.9 K
Neglected effects (rough assumed parameters)
binding: proton -20, vacancy -30 kJ/mol
oxygen sites next to a dopant: fraction 0.36
half-hydration T with trapping 832.7 K
half-hydration T for dH = -70 kJ/mol: 697.0 K
dopant fraction on Ba sites 0.05; net S 0.18
heat-capacity change 20 J/(mol K), from 800 K
oxidation: 50 kJ/mol, -60 J/(mol K), O2 0.2 bar
holes at 1200 K 2.62e-04 per f.u.
largest change of X in the table range (per f.u.):
  trapping: +2.04e-02 at 750 K
  weaker enthalpy: -5.62e-02 at 700 K
  dopant on Ba site: -1.99e-02 at 500 K
  heat capacity: +1.53e-03 at 1200 K
  holes: -1.79e-05 at 800 K
  dilute shortcut: +1.90e-03 at 750 K
largest of these: weaker enthalpy
diffusion: D0 0.01 cm2/s, barrier 70 kJ/mol, pellet 1 mm
uptake after L^2/D 93.1 %
L^2/D: 1427 h at 500 K, 86.2 h at 600 K, 0.80 h at 900 K
all tests passed
```
